# The f-sum rule in RPA and the upward shift of strength: test program

```python
"""The RPA response chi = chi0 + chi0 v chi has the same first frequency moment
as chi0, while its strength lies higher in energy on average.
Hartree atomic units.
  M_p  = -(2/pi) * integral_0^inf w^p Im chi(w) dw   (M_1 = total strength)
  chi0 = sum_k 2 gap_k rho_k rho_k^T / (z^2 - gap_k^2), rho_k with spin factor
  R    = matrix with columns sqrt(2 gap_k) rho_k;  v = positive static kernel
Tested on (A) four electrons in orbitals of a fixed 1D well, with no
self-consistent Hartree potential added, so the RPA lines show the shift
relative to chi0 and not the spectrum of interacting electrons in that well,
(B) small matrix models and (C) the 3D electron gas at r_s = 4 and q = k_F/2,
where the plasmon takes most of the strength."""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- (A) finite inhomogeneous system on a sinc grid ----------
step = 0.4
x = step * (np.arange(46) - 22.5)
index = np.arange(x.size)
diff = index[:, None] - index[None, :]
sign = np.where(diff % 2 == 0, 1.0, -1.0)
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, sign / safe**2) / step**2
derivative = np.where(diff == 0, 0.0, sign / safe) / step
well = 0.1 * x**2 + 0.05 * x**3 + 0.01 * x**4
h_local = kinetic + np.diag(well)
kernel = 1 / np.sqrt((x[:, None] - x[None, :])**2 + 1)
assert np.linalg.eigvalsh(kernel).min() > 0


def transitions(h, n_virtual=None):
    """Gaps, transition densities and density for two doubly filled orbitals."""
    energy, orbital = eigh(h)
    last = None if n_virtual is None else 2 + n_virtual
    gaps = (energy[None, 2:last] - energy[:2, None]).ravel()
    rho = np.einsum("xi,xa->xia", orbital[:, :2], orbital[:, 2:last])
    density = 2 * np.sum(orbital[:, :2]**2, axis=1) / step
    return gaps, np.sqrt(2) * rho.reshape(x.size, -1), density


def bare_response(z, gaps, rho):
    return (rho * (2 * gaps / (z**2 - gaps**2))) @ rho.T


def dyson_response(z, gaps, rho):
    chi0 = bare_response(z, gaps, rho)
    return np.linalg.solve(np.eye(x.size) - chi0 @ kernel, chi0)


def casida(gaps, rho):
    """Poles and strength vectors from D^2 + R^T v R."""
    R = rho * np.sqrt(2 * gaps)
    squares, Z = eigh(np.diag(gaps**2) + R.T @ kernel @ R)
    return np.sqrt(squares), R @ Z


def contour_moments(response, gaps, rho):
    """M_1 and M_3 matrices from a circle enclosing every pole."""
    radius = 1.6 * max(gaps.max(), casida(gaps, rho)[0].max())
    circle = radius * np.exp(2j * np.pi * (np.arange(64) + 0.5) / 64)
    values = [response(z, gaps, rho) for z in circle]
    m1 = sum(z**2 * c for z, c in zip(circle, values)).real / 64
    m3 = sum(z**4 * c for z, c in zip(circle, values)).real / 64
    return m1, m3


gaps, rho, density = transitions(h_local)
m1_bare, m3_bare = contour_moments(bare_response, gaps, rho)
m1_rpa, m3_rpa = contour_moments(dyson_response, gaps, rho)
assert np.allclose(m1_bare, m1_rpa, atol=1e-8)
# the value of the sum rule from the density alone, for two probes
probe = np.sin(x)
assert abs(x @ m1_rpa @ x - 4) < 1e-5
assert abs(x @ m1_rpa @ probe - step * density @ np.cos(x)) < 1e-5
assert abs(probe @ m1_rpa @ probe - step * density @ np.cos(x)**2) < 1e-5

# poles and residues of the resolvent form reproduce the Dyson equation
poles, strength_vectors = casida(gaps, rho)
z_test = 0.7 + 0.2j
resolvent = (strength_vectors / (z_test**2 - poles**2)) @ strength_vectors.T
assert np.allclose(resolvent, dyson_response(z_test, gaps, rho), atol=1e-9)
assert np.all(poles - np.sort(gaps) > -1e-9)

# third moment grows by the self-interaction of the charge -d(n f')/dx, f = x
slope = derivative @ density
self_interaction = step**2 * slope @ kernel @ slope
m3_gain = x @ (m3_rpa - m3_bare) @ x
assert abs(m3_gain - self_interaction) < 1e-5

# static response is not increased for any probe
static_bare = -bare_response(0.0, gaps, rho)
static_rpa = -dyson_response(0.0, gaps, rho)
reduction = static_bare - static_rpa
assert np.linalg.eigvalsh((reduction + reduction.T) / 2).min() > -1e-9

# nonlocal potential or truncated orbitals: value changes, equality stays
bump = np.exp(-(x - 0.5)**2)
bump /= np.linalg.norm(bump)
special = {}
for name, args in (("nonlocal", (h_local + 0.5 * np.outer(bump, bump),)),
                   ("truncated", (h_local, 1))):
    g, r, _ = transitions(*args)
    first = contour_moments(bare_response, g, r)[0]
    second = contour_moments(dyson_response, g, r)[0]
    assert np.allclose(first, second, atol=1e-8)
    special[name] = (x @ first @ x, x @ second @ x)
    assert abs(special[name][0] - 4) > 1e-4

print("A: 1D well, 4 electrons, probe f = x")
print(f"grid spacing {step:.1f} bohr, points {x.size}")
print(f"M1 chi0 {x @ m1_bare @ x:.6f}, RPA {x @ m1_rpa @ x:.6f} (electrons)")
for name, pair in special.items():
    print(f"M1 {name}: chi0 {pair[0]:.6f}, RPA {pair[1]:.6f} (electrons)")
print(f"mean w^2 chi0 {x @ m3_bare @ x / 4:.5f} hartree^2")
print(f"mean w^2 RPA  {x @ m3_rpa @ x / 4:.5f} hartree^2")
print(f"M3 gain from Dyson equation {m3_gain:.5f} a.u.")
print(f"M3 gain from density slope  {self_interaction:.5f} a.u.")
print(f"static polarizability chi0 {x @ static_bare @ x:.4f} a.u.")
print(f"static polarizability RPA  {x @ static_rpa @ x:.4f} a.u.")
bare_strength = 2 * gaps * (x @ rho)**2
rpa_strength = (x @ strength_vectors)**2
for name, freq, weight in (("chi0", gaps, bare_strength),
                           ("RPA", poles, rpa_strength)):
    for k in np.argsort(-weight)[:3]:
        print(f"{name} line {freq[k]:.5f} hartree, strength {weight[k]:.5f}")


# ---------- (B) cumulative strength in small matrix models ----------
def spectrum(matrix, amplitude):
    squares, vectors = eigh(matrix)
    return squares, (amplitude @ vectors)**2


rng = np.random.default_rng(7)
for _ in range(200):
    levels = np.diag((1 + np.arange(6) + 0.5 * rng.random(6))**2)
    u = rng.uniform(0.5, 1.0, 6)
    c = rng.uniform(0.1, 3.0)
    a, wa = spectrum(levels, u)
    b, wb = spectrum(levels + c * np.outer(u, u), u)
    for threshold in np.concatenate([a, b]):
        assert wb[b <= threshold].sum() <= wa[a <= threshold].sum() + 1e-10
    # slope of the strength in the three lowest levels with coupling c
    d = 1e-5
    up = spectrum(levels + (c + d) * np.outer(u, u), u)[1][:3].sum()
    down = spectrum(levels + (c - d) * np.outer(u, u), u)[1][:3].sum()
    formula = 2 * sum(wb[i] * wb[j] / (b[i] - b[j])
                      for i in range(3) for j in range(3, 6))
    assert abs((up - down) / (2 * d) - formula) < 1e-6

# kernel orthogonal to the probe: strength can also move down
u2 = np.array([1.0, 1.0]) / np.sqrt(2)
w2 = np.array([1.0, -1.0]) / np.sqrt(2)
coupling = 6.0
bare2 = np.diag([1.0, 4.0])
a2, wa2 = spectrum(bare2, u2)
b2, wb2 = spectrum(bare2 + coupling * np.outer(w2, w2), u2)
cut = 1.9
low_bare = wa2[np.sqrt(a2) < cut].sum()
low_rpa = wb2[np.sqrt(b2) < cut].sum()
assert low_rpa > low_bare + 0.1
assert abs(wa2 @ a2 - wb2 @ b2) < 1e-12 and wb2 @ (1 / b2) < wa2 @ (1 / a2)
print("B: two transitions, kernel orthogonal to the probe")
print(f"coupling {coupling:.1f} hartree^2, cut {cut:.1f} hartree")
for name, sq, w in (("chi0", a2, wa2), ("RPA", b2, wb2)):
    print(f"{name} energies {np.sqrt(sq[0]):.4f}, {np.sqrt(sq[1]):.4f} hartree")
    print(f"{name} strengths {w[0]:.4f}, {w[1]:.4f}")
    print(f"{name} mean w^2 {w @ sq:.4f} hartree^2, "
          f"mean 1/w^2 {w @ (1 / sq):.4f} hartree^-2")
print(f"strength below cut: chi0 {low_bare:.4f}, RPA {low_rpa:.4f}")

# ---------- (C) three-dimensional electron gas ----------
r_s = 4.0
n_gas = 3 / (4 * np.pi * r_s**3)
k_f = (3 * np.pi**2 * n_gas)**(1 / 3)
q = 0.5 * k_f
v_q = 4 * np.pi / q**2
upper = q * k_f + q**2 / 2
inner = q * k_f - q**2 / 2
plasma = np.sqrt(4 * np.pi * n_gas)


def lindhard(w):
    """chi0(q, w) per volume; a real w is approached from above."""
    z = complex(w) if complex(w).imag > 0 else complex(w) + 1e-12j
    ratio = q / k_f
    total = 0.5
    for s in (-1, 1):
        a = z / (q * k_f) + s * ratio / 2
        total += s * (1 - a * a) / (4 * ratio) * np.log((a + 1) / (a - 1))
    return -k_f / np.pi**2 * total


def screened(w):
    chi0 = lindhard(w)
    return chi0 / (1 - v_q * chi0)


# closed form against the momentum integral at an imaginary frequency
def momentum_integrand(kz):
    w = kz * q + q**2 / 2
    return (k_f**2 - kz**2) / (4 * np.pi**2) * (-2 * w / (w**2 + 0.1**2))


direct = quad(momentum_integrand, -k_f, k_f, epsabs=1e-13)[0]
assert abs(direct - lindhard(0.1j)) < 1e-9


def continuum(response, power, end=upper):
    middle = min(inner, end)
    total = 0.0
    for lo, hi in ((0.0, middle), (middle, end)):
        if hi > lo:
            total += quad(lambda w: w**power * response(w).imag, lo, hi,
                          epsabs=1e-12, epsrel=1e-9, limit=300)[0]
    return -2 / np.pi * total


plasmon = brentq(lambda w: 1 - v_q * lindhard(w).real,
                 upper * (1 + 1e-6), 3 * plasma, xtol=1e-14)
dw = 1e-5
chi_slope = (lindhard(plasmon + dw) - lindhard(plasmon - dw)).real / (2 * dw)
plasmon_strength = -2 * plasmon / (v_q**2 * chi_slope)

total = n_gas * q**2
bare_1 = continuum(lindhard, 1)
rest_1 = continuum(screened, 1)
assert abs(bare_1 / total - 1) < 1e-6
assert abs((rest_1 + plasmon_strength) / total - 1) < 1e-6
mean_bare = continuum(lindhard, 3) / total
mean_rpa = (continuum(screened, 3) + plasmon_strength * plasmon**2) / total
assert abs((mean_rpa - mean_bare) / plasma**2 - 1) < 1e-5
inverse_bare = continuum(lindhard, -1)
inverse_rpa = continuum(screened, -1) + plasmon_strength / plasmon**2
assert abs(inverse_bare / -lindhard(0).real - 1) < 1e-5
assert abs(inverse_rpa / -screened(0).real - 1) < 1e-5
assert inverse_rpa < inverse_bare
for end in np.linspace(0.05, 1, 20) * upper:
    assert continuum(screened, 1, end) < continuum(lindhard, 1, end)

print("C: electron gas")
print(f"r_s {r_s:.1f} bohr, k_F {k_f:.5f} bohr^-1, q {q:.5f} bohr^-1")
print(f"density {n_gas:.6e} bohr^-3, n q^2 {total:.6e} a.u.")
print(f"v_q {v_q:.4f} a.u., continuum edge {upper:.5f} hartree")
print(f"plasma frequency {plasma:.5f} hartree")
print(f"plasmon {plasmon:.5f} hartree = {plasmon * HARTREE_EV:.3f} eV")
print(f"M1/(n q^2) chi0 continuum {bare_1 / total:.7f}")
print(f"M1/(n q^2) RPA continuum  {rest_1 / total:.7f}")
print(f"M1/(n q^2) RPA plasmon    {plasmon_strength / total:.7f}")
print(f"M1/(n q^2) RPA total {(rest_1 + plasmon_strength) / total:.7f}")
print(f"mean w^2 chi0 {mean_bare:.6f}, RPA {mean_rpa:.6f} hartree^2")
print(f"rise {mean_rpa - mean_bare:.6f}, w_p^2 {plasma**2:.6f} hartree^2")
print(f"-chi0(q,0) {inverse_bare:.6f}, -chi(q,0) {inverse_rpa:.6f} a.u.")
half = upper / 2
print(f"fraction below {half:.5f} hartree: chi0 "
      f"{continuum(lindhard, 1, half) / total:.5f}, RPA "
      f"{continuum(screened, 1, half) / total:.5f}")
print("PASS")
```

Output:

```
A: 1D well, 4 electrons, probe f = x
grid spacing 0.4 bohr, points 46
M1 chi0 4.000000, RPA 4.000000 (electrons)
M1 nonlocal: chi0 3.550394, RPA 3.550394 (electrons)
M1 truncated: chi0 3.933921, RPA 3.933921 (electrons)
mean w^2 chi0 0.29516 hartree^2
mean w^2 RPA  0.53225 hartree^2
M3 gain from Dyson equation 0.94834 a.u.
M3 gain from density slope  0.94834 a.u.
static polarizability chi0 15.3900 a.u.
static polarizability RPA  7.8648 a.u.
chi0 line 0.50439 hartree, strength 3.89564
chi0 line 0.91204 hartree, strength 0.03828
chi0 line 1.71494 hartree, strength 0.03167
RPA line 0.70791 hartree, strength 3.91565
RPA line 1.23719 hartree, strength 0.03678
RPA line 1.79846 hartree, strength 0.01918
B: two transitions, kernel orthogonal to the probe
coupling 6.0 hartree^2, cut 1.9 hartree
chi0 energies 1.0000, 2.0000 hartree
chi0 strengths 0.5000, 0.5000
chi0 mean w^2 2.5000 hartree^2, mean 1/w^2 0.6250 hartree^-2
RPA energies 1.4649, 2.9756 hartree
RPA strengths 0.9472, 0.0528
RPA mean w^2 2.5000 hartree^2, mean 1/w^2 0.4474 hartree^-2
strength below cut: chi0 0.5000, RPA 0.9472
C: electron gas
r_s 4.0 bohr, k_F 0.47979 bohr^-1, q 0.23989 bohr^-1
density 3.730194e-03 bohr^-3, n q^2 2.146708e-04 a.u.
v_q 218.3576 a.u., continuum edge 0.14387 hartree
plasma frequency 0.21651 hartree
plasmon 0.23687 hartree = 6.446 eV
M1/(n q^2) chi0 continuum 1.0000000
M1/(n q^2) RPA continuum  0.0100631
M1/(n q^2) RPA plasmon    0.9899369
M1/(n q^2) RPA total 1.0000000
mean w^2 chi0 0.008777, RPA 0.055652 hartree^2
rise 0.046875, w_p^2 0.046875 hartree^2
-chi0(q,0) 0.047587, -chi(q,0) 0.004178 a.u.
fraction below 0.07194 hartree: chi0 0.24414, RPA 0.00177
PASS
```
